# Why metal-insulator stacks need both LDOS and dielectric preconditioning terms: verification in Python

```python
# Result under test: for a periodic metal-insulator stack, the spectrum of
# P^-1 (1 - chi0 v), which fixes the speed of damped SCF density mixing,
#   - spreads as (layer thickness)^2 with no preconditioner and with Kerker,
#   - stays bounded, but at least as wide as the insulator's dielectric
#     constant, with the local-density-of-states (LDOS) model,
#   - becomes narrow when a local dielectric term is added to the LDOS model.
# Symbols: chi0 = independent-electron response at fixed electron number,
# v = 4 pi/(AREA q^2) = Hartree kernel of chains with laterally smeared charge,
# P = 1 - chi_model v.  Hartree atomic units throughout.
import numpy as np
from types import SimpleNamespace
from scipy.linalg import eigh, helmert
from scipy.optimize import brentq
from scipy.special import expit
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
PERIOD, AREA, V0, TEMP, EDGE = 5.0, 12.0, 0.15, 0.006, 1.5
K_FERMI = np.pi / PERIOD                      # two electrons per period
DOS_METAL = 2 / (np.pi * K_FERMI)             # per length, both spins
KTF2 = 4 * np.pi * DOS_METAL / AREA
MODELS = ["none", "Kerker", "LDOS", "LDOS+diel"]


def circulant(g):
    """Real-space matrix of a multiplication by g(q)."""
    eye = np.eye(len(g))
    return np.fft.ifft(g[:, None] * np.fft.fft(eye, axis=0), axis=0).real


def bloch_insulator():
    """Gap and polarizability per length from Bloch states."""
    g = 2 * np.pi / PERIOD * np.arange(-4, 5)
    hop = V0 / 2 * (np.eye(9, k=1) + np.eye(9, k=-1))
    nk, total = 400, 0.0
    for k in (np.arange(nk) + 0.5) / nk * 2 * np.pi / PERIOD - np.pi / PERIOD:
        e, c = np.linalg.eigh(np.diag((k + g) ** 2 / 2) + hop)
        p = c.T @ ((k + g) * c[:, 0])
        total += np.sum(p[1:] ** 2 / (e[1:] - e[0]) ** 3)
    e = np.linalg.eigvalsh(np.diag((np.pi / PERIOD + g) ** 2 / 2) + hop)
    return e[1] - e[0], 4 * total / nk / PERIOD


GAP, ALPHA = bloch_insulator()


def ground_state(s, potential):
    """Density and states of independent electrons in a potential."""
    e, phi = eigh(s.kinetic + np.diag(potential))
    mu = brentq(lambda m: 2 * expit((m - e) / TEMP).sum() - s.electrons,
                e[0] - 1, e[-1] + 1, xtol=1e-15, rtol=1e-15)
    f = expit((mu - e) / TEMP)
    return 2 * (phi ** 2 @ f) / s.h, e, phi, f


def response(s, e, phi, f):
    """chi0 by the sum over states, and the local density of states."""
    n_occ = int(np.sum(f > 1e-14))
    weight = np.where(np.arange(len(e)) < n_occ, 1.0, 2.0)
    chi = np.zeros_like(phi)
    for i in range(n_occ):
        de = e[i] - e
        close = np.abs(de) < 1e-7
        slope = np.where(close, -f[i] * (1 - f[i]) / TEMP,
                         (f[i] - f) / np.where(close, 1.0, de))
        chi += np.outer(phi[:, i], phi[:, i]) * ((phi * (slope * weight)) @ phi.T)
    ldos = 2 * (phi ** 2 @ (f * (1 - f) / TEMP)) / s.h
    return 2 * chi / s.h + np.outer(ldos, ldos) / ldos.sum(), ldos


def build(cells, kind, points=6):
    """System with all matrices; kind is 'stack', 'metal' or 'insulator'."""
    s = SimpleNamespace(h=PERIOD / points, electrons=2 * cells)
    n = cells * points
    s.length = cells * PERIOD
    s.z = s.h * np.arange(n)
    if kind == "stack":                       # insulator in the middle half
        s.w = expit((s.length / 4 - np.abs(s.z - s.length / 2)) / EDGE)
    else:
        s.w = np.full(n, 1.0 if kind == "insulator" else 0.0)
    q = 2 * np.pi * np.fft.fftfreq(n, s.h)
    s.kinetic = circulant(q ** 2 / 2)
    vq = np.zeros(n)
    vq[1:] = 4 * np.pi / (AREA * q[1:] ** 2)
    s.v, s.root = circulant(vq), circulant(np.sqrt(vq))
    s.unroot = circulant(np.abs(q) / np.sqrt(4 * np.pi / AREA))
    qd = q.copy()
    if n % 2 == 0:
        qd[n // 2] = 0.0                      # keeps the derivative real
    s.grad = circulant(1j * qd)
    s.pot = V0 * s.w * np.cos(2 * np.pi * s.z / PERIOD)
    s.dens, e, phi, f = ground_state(s, s.pot)
    s.chi, s.ldos = response(s, e, phi, f)
    chi_ldos = -np.diag(s.ldos) + np.outer(s.ldos, s.ldos) / s.ldos.sum()
    smooth = circulant(1 / (1 + ALPHA / DOS_METAL * q ** 2))
    amp = np.sqrt(ALPHA * s.w)
    chi_diel = s.grad @ (amp[:, None] * smooth * amp[None, :]) @ s.grad
    s.model = {"none": np.zeros((n, n)), "Kerker": -DOS_METAL * np.eye(n),
               "LDOS": chi_ldos, "LDOS+diel": chi_ldos + chi_diel}
    s.basis = helmert(n)                      # all vectors of zero mean
    s.eps = sym(s, s.chi)
    s.val, s.vec = {}, {}
    for name in MODELS:
        s.val[name], x = eigh(s.eps, sym(s, s.model[name]))
        s.vec[name] = s.basis.T @ x[:, [0, -1]]
    return s


def sym(s, chi):
    """1 - v^(1/2) chi v^(1/2) on the space of zero mean."""
    m = s.basis @ (np.eye(len(chi)) - s.root @ chi @ s.root) @ s.basis.T
    return (m + m.T) / 2


def kappa(s, name):
    return s.val[name][-1] / s.val[name][0]


def rate(s, name):
    return (kappa(s, name) - 1) / (kappa(s, name) + 1)


def insulator_share(s, name, which):
    """Share of a mode's field energy that lies in the insulator."""
    field = s.grad @ (s.root @ s.vec[name][:, which])
    return np.sum(s.w * field ** 2) / np.sum(field ** 2)


def scf_stepper(s, name):
    """One true nonlinear SCF step, acting on the density error."""
    damping = 2 / (s.val[name][0] + s.val[name][-1])
    p_inv = np.linalg.inv(np.eye(len(s.z)) - s.model[name] @ s.v)

    def step(d):
        out = ground_state(s, s.pot + s.v @ d)[0]
        return d + damping * (p_inv @ (out - s.dens - d))
    return step


# ---- bulk controls ----
metal, insul = build(36, "metal"), build(36, "insulator")
half_insul = build(18, "insulator")
wave = np.cos(2 * np.pi * insul.z / insul.length)
wave = insul.basis @ (wave / np.linalg.norm(wave))
eps_head = wave @ insul.eps @ wave
eps_macro = 1 / (wave @ np.linalg.solve(insul.eps, wave))
eps_top = insul.val["none"][-1]
eps_bloch = 1 + 4 * np.pi * ALPHA / AREA
assert abs(eps_head / eps_bloch - 1) < 0.05   # finite q in the supercell
assert eps_macro <= eps_head <= eps_top
assert kappa(metal, "Kerker") < 2.5 < kappa(metal, "none") / 10
# Kerker in a pure insulator: worse than nothing, smallest eigenvalue ~ 1/L^2;
# the dielectric constant falls by a few per cent at the shorter length's q
assert kappa(insul, "Kerker") > kappa(insul, "none")
doubling = half_insul.val["Kerker"][0] / insul.val["Kerker"][0]
assert abs(doubling / 4 - 1) < 0.1

# ---- stacks of three sizes ----
stacks = {n * PERIOD: build(2 * n, "stack") for n in (16, 24, 36)}
small, middle, large = stacks.values()
rng = np.random.default_rng(1)
kick = 1e-5 * rng.standard_normal(len(small.z))
numeric = (ground_state(small, small.pot + kick)[0]
           - ground_state(small, small.pot - kick)[0]) / 2
chi_error = np.linalg.norm(numeric - small.chi @ kick) / np.linalg.norm(numeric)
assert chi_error < 1e-4

dos_mid_metal = large.ldos[:24].mean()
centre = len(large.z) // 2
dos_mid_insul = large.ldos[centre - 12:centre + 12].mean()
assert abs(dos_mid_metal / DOS_METAL - 1) < 0.03
assert dos_mid_insul < 1e-3 * DOS_METAL

y_root = brentq(lambda y: np.sin(y) + y * np.cos(y), 1.6, 3.1)
law = {}
for l in stacks:
    k2 = (2 * y_root / l) ** 2
    law[l] = (1 + KTF2 / k2, eps_macro * k2 / (k2 + KTF2))
l_big = max(stacks)
# the laws treat the interfaces as sharp, and the Kerker law also neglects the
# potential drop within the metal's screening length 1/k_TF, which acts like
# about eps_macro/k_TF = 10 bohr of extra insulator per interface; the Kerker
# law's errors partly cancel, so close agreement overstates its accuracy
assert abs(large.val["none"][-1] / law[l_big][0] - 1) < 0.25
assert abs(large.val["Kerker"][0] / law[l_big][1] - 1) < 0.25
assert 0.8 < large.val["LDOS"][-1] / eps_top < 1.3
assert abs(large.val["LDOS"][-1] / middle.val["LDOS"][-1] - 1) < 0.1
assert kappa(large, "LDOS+diel") < 0.5 * kappa(large, "LDOS")
assert kappa(large, "LDOS+diel") < 1.3 * kappa(small, "LDOS+diel")
share_kerker = insulator_share(large, "Kerker", 0)
share_ldos = insulator_share(large, "LDOS", 1)
assert share_kerker > 0.8 and share_ldos > 0.8

# ---- nonlinear SCF against the linear spectrum, smallest stack ----
measured, counts, bounds = {}, {}, {}
for name in MODELS:
    step = scf_stepper(small, name)
    d = np.zeros(len(small.z))
    for j in (0, 1):                          # the two extreme modes
        mode = small.unroot @ small.vec[name][:, j]
        d += 1e-5 * mode / np.abs(small.v @ mode).max()
    start = np.linalg.norm(d)
    for _ in range(10):
        d = step(d)
    measured[name] = (np.linalg.norm(d) / start) ** 0.1
    assert abs((measured[name] / rate(small, name)) ** 10 - 1) < 0.02
    if name == "none":
        continue
    weight = np.eye(len(small.z)) - small.root @ small.model[name] @ small.root
    d = np.cos(2 * np.pi * small.z / small.length + 0.5)
    d += 0.5 * np.random.default_rng(2).standard_normal(len(d))
    d = 1e-7 * (d - d.mean())

    def size(err):
        y = small.root @ err
        return np.sqrt(y @ weight @ y)
    start, counts[name] = size(d), 0
    bounds[name] = np.log(1e4) / -np.log(rate(small, name))
    while size(d) > 1e-4 * start and counts[name] < 600:
        d = step(d)
        counts[name] += 1
    assert counts[name] <= 1.05 * bounds[name] + 2
assert counts["Kerker"] > counts["LDOS"] > counts["LDOS+diel"]

# ---- what the model neglects ----
fx = -(3 / np.pi) ** (1 / 3) / 3 * (small.dens / AREA) ** (-2 / 3) / AREA
full = np.eye(len(small.z)) - small.chi @ (small.v + np.diag(fx))
exchange = {}
for name in MODELS[1:]:
    p = np.eye(len(small.z)) - small.model[name] @ small.v
    lam = np.linalg.eigvals(np.linalg.solve(p, full))
    exchange[name] = (lam.real.min(), lam.real.max(), np.abs(lam.imag).max())
fine = build(32, "stack", points=8)
grid_kerker = abs(fine.val["Kerker"][0] / small.val["Kerker"][0] - 1)
grid_ldos = abs(fine.val["LDOS"][-1] / small.val["LDOS"][-1] - 1)
assert grid_kerker < 0.03 and grid_ldos < 0.03

# ---- output ----
print(f"period {PERIOD} bohr, area per chain {AREA} bohr^2")
print(f"potential amplitude {V0} Ha, smearing {TEMP} Ha")
print(f"interface width parameter {EDGE} bohr, grid step {small.h:.4f} bohr")
print(f"Fermi wavevector {K_FERMI:.4f} 1/bohr")
print(f"metal DOS per length {DOS_METAL:.4f} 1/(Ha bohr)")
print(f"k_TF^2 {KTF2:.4f} 1/bohr^2")
print(f"insulator gap {GAP:.4f} Ha = {GAP * HARTREE_EV:.2f} eV")
print(f"polarizability per length alpha {ALPHA:.3f} bohr/Ha")
print(f"saturation length l_d {np.sqrt(ALPHA / DOS_METAL):.3f} bohr")
print(f"eps head, Bloch sum q->0: {eps_bloch:.3f}")
print(f"eps head, supercell smallest q: {eps_head:.3f}")
print(f"eps macroscopic: {eps_macro:.3f}; largest eigenvalue: {eps_top:.3f}")
for label, s in (("metal", metal), ("insulator", insul)):
    print(f"bulk {label} 180 bohr, kappa: none {kappa(s, 'none'):.2f},"
          f" Kerker {kappa(s, 'Kerker'):.2f}")
print(f"bulk insulator, Kerker lambda_min(90)/lambda_min(180): {doubling:.3f}")
print(f"root of tan y = -y: {y_root:.5f}")
print("stack spectra: l (bohr), model, lambda_min, lambda_max, kappa")
for l, s in stacks.items():
    for name in MODELS:
        print(f"{l:5.0f} {name:10s} {s.val[name][0]:.5f}"
              f" {s.val[name][-1]:.3f} {kappa(s, name):.2f}")
for l in stacks:
    print(f"laws, l={l:.0f} bohr: none max {law[l][0]:.1f},"
          f" Kerker min {law[l][1]:.5f}")
print(f"insulator field share, Kerker slowest mode: {share_kerker:.3f}")
print(f"insulator field share, LDOS stiffest mode: {share_ldos:.3f}")
print(f"chi0 against finite differences, relative error {chi_error:.1e}")
for name in MODELS:
    print(f"SCF rate per step, l=80, {name}: predicted {rate(small, name):.4f},"
          f" measured {measured[name]:.4f}")
for name in MODELS[1:]:
    print(f"SCF steps for 1e-4, l=80, {name}: {counts[name]}"
          f" (bound {bounds[name]:.1f})")
print(f"mid-layer DOS over metal formula: metal {dos_mid_metal / DOS_METAL:.4f},"
      f" insulator {dos_mid_insul / DOS_METAL:.1e}")
for name in MODELS[1:]:
    lo, hi, im = exchange[name]
    print(f"with exchange, l=80, {name}: Re {lo:.4f} to {hi:.3f}, |Im|<={im:.3f}")
print(f"finer grid changes: Kerker min {100 * grid_kerker:.2f} %,"
      f" LDOS max {100 * grid_ldos:.2f} %")
print("tests ok")
```

Output:

```
period 5.0 bohr, area per chain 12.0 bohr^2
potential amplitude 0.15 Ha, smearing 0.006 Ha
interface width parameter 1.5 bohr, grid step 0.8333 bohr
Fermi wavevector 0.6283 1/bohr
metal DOS per length 1.0132 1/(Ha bohr)
k_TF^2 1.0610 1/bohr^2
insulator gap 0.1497 Ha = 4.07 eV
polarizability per length alpha 11.962 bohr/Ha
saturation length l_d 3.436 bohr
eps head, Bloch sum q->0: 13.526
eps head, supercell smallest q: 13.343
eps macroscopic: 10.311; largest eigenvalue: 13.859
bulk metal 180 bohr, kappa: none 864.04, Kerker 1.81
bulk insulator 180 bohr, kappa: none 13.74, Kerker 102.92
bulk insulator, Kerker lambda_min(90)/lambda_min(180): 3.797
root of tan y = -y: 2.02876
stack spectra: l (bohr), model, lambda_min, lambda_max, kappa
   80 none       1.00840 460.011 456.18
   80 Kerker     0.02871 1.774 61.78
   80 LDOS       0.78769 10.851 13.78
   80 LDOS+diel  0.56303 1.891 3.36
  120 none       1.00836 1001.118 992.82
  120 Kerker     0.01234 1.750 141.74
  120 LDOS       0.73629 12.700 17.25
  120 LDOS+diel  0.55397 1.849 3.34
  180 none       1.00833 2199.771 2181.60
  180 Kerker     0.00537 1.737 323.61
  180 LDOS       0.72872 13.116 18.00
  180 LDOS+diel  0.55266 1.845 3.34
laws, l=80 bohr: none max 413.5, Kerker min 0.02494
laws, l=120 bohr: none max 929.0, Kerker min 0.01110
laws, l=180 bohr: none max 2089.1, Kerker min 0.00494
insulator field share, Kerker slowest mode: 0.992
insulator field share, LDOS stiffest mode: 1.000
chi0 against finite differences, relative error 2.3e-09
SCF rate per step, l=80, none: predicted 0.9956, measured 0.9956
SCF rate per step, l=80, Kerker: predicted 0.9681, measured 0.9681
SCF rate per step, l=80, LDOS: predicted 0.8646, measured 0.8646
SCF rate per step, l=80, LDOS+diel: predicted 0.5411, measured 0.5411
SCF steps for 1e-4, l=80, Kerker: 278 (bound 284.5)
SCF steps for 1e-4, l=80, LDOS: 51 (bound 63.3)
SCF steps for 1e-4, l=80, LDOS+diel: 13 (bound 15.0)
mid-layer DOS over metal formula: metal 1.0032, insulator 4.0e-05
with exchange, l=80, Kerker: Re 0.0307 to 1.408, |Im|<=0.000
with exchange, l=80, LDOS: Re 0.7125 to 10.614, |Im|<=0.012
with exchange, l=80, LDOS+diel: Re 0.5739 to 1.656, |Im|<=0.010
finer grid changes: Kerker min 0.00 %, LDOS max 0.00 %
tests ok
```
